# Lévy and Staging Moves for Brownian Bridges in Path-Integral Sampling: verification in Python

```python
"""
RESULT UNDER TEST: Levy/staging sampling of Brownian bridges removes the P^2
slowing of single-bead moves in path-integral Monte Carlo.
A path x_0..x_P with fixed ends has weight
    exp(-sum (x_{k+1}-x_k)^2/(4 LAM tau) - tau sum V(x_k)),  tau = BETA/P.
Rydberg units: hbar = 1, electron mass = 1/2, LAM = hbar^2/(2m) = 1 Ry bohr^2.
Single-bead heat-bath or Metropolis relaxation grows as P^2 sweeps.
A whole-bridge Levy move accepted
on V alone relaxes within 1/<w> moves, w = exp(-tau sum V), <w> being the
average over free bridges (V >= 0 with minimum value zero).
Relaxation time means 1/(1 - r), r being the largest modulus in the
nontrivial spectrum.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh

LAM, BETA, OMEGA, QUARTIC = 1.0, 4.0, 1.0, 0.1
rng = np.random.default_rng(20240)


def potential(x):
    x2 = x * x
    return OMEGA**2 * x2 / 4 + QUARTIC * x2 * x2


def spring_matrix(P):
    return 2 * np.eye(P - 1) - np.eye(P - 1, k=1) - np.eye(P - 1, k=-1)


def levy_bisection(x0, xP, noise, tau):
    """Free bridges by repeated bisection; P must be a power of two."""
    P = noise.shape[1] + 1
    path = np.empty((noise.shape[0], P + 1))
    path[:, 0], path[:, P] = x0, xP
    gap = P
    while gap > 1:
        half = gap // 2
        chord = 0.5 * (path[:, 0:P:gap] + path[:, gap::gap])
        path[:, half::gap] = (chord + np.sqrt(LAM * tau * half)
                              * noise[:, half - 1::gap])
        gap = half
    return path


def staging_path(x0, xP, u):
    """Bead positions from staging variables by backward recursion."""
    P = u.shape[1] + 1
    path = np.empty((u.shape[0], P + 1))
    path[:, 0], path[:, P] = x0, xP
    for k in range(P - 1, 0, -1):
        path[:, k] = u[:, k - 1] + (k * path[:, k + 1] + x0) / (k + 1)
    return path


def radius(matrix):
    return np.max(np.abs(np.linalg.eigvals(matrix)))


def bead_sweep_radius(P, eps2=0.0, relax=1.0):
    """Mean map of an ordered heat-bath (or overrelaxed) sweep."""
    X = np.zeros((P + 1, P - 1))
    X[1:P] = np.eye(P - 1)
    for k in range(1, P):
        target = (X[k - 1] + X[k + 1]) / (2 + eps2)
        X[k] = (1 - relax) * X[k] + relax * target
    return radius(X[1:P])


def window_sweep_radius(P, j):
    """Mean map when windows of j links, shifted by j/2, are redrawn."""
    X = np.zeros((P + 1, P - 1))
    X[1:P] = np.eye(P - 1)
    for a in range(0, P - j + 1, j // 2):
        left, right = X[a].copy(), X[a + j].copy()
        for i in range(1, j):
            X[a + i] = left + (right - left) * i / j
    return radius(X[1:P])


def bead_acceptance(path, cols, shift, tau):
    """Metropolis acceptance probability of each separate bead shift."""
    x = path[:, cols]
    mid = 0.5 * (path[:, cols - 1] + path[:, cols + 1])
    dS = ((x + shift - mid)**2 - (x - mid)**2) / (2 * LAM * tau)
    dS += tau * (potential(x + shift) - potential(x))
    return np.exp(-np.maximum(dS, 0))


# --- staging identity and Jacobian, symbolically ---
J = 6
xs = sp.symbols("x0:7")
us = [xs[k] - (k * xs[k + 1] + xs[0]) / sp.Integer(k + 1) for k in range(1, J)]
springs = sum((xs[k + 1] - xs[k])**2 for k in range(J))
staged = (xs[J] - xs[0])**2 / sp.Integer(J) + sum(
    sp.Rational(k + 1, k) * us[k - 1]**2 for k in range(1, J))
assert sp.expand(springs - staged) == 0
assert sp.Matrix(us).jacobian(list(xs[1:J])).det() == 1

# --- both constructions reproduce mean and covariance of the action ---
P = 16
tau = BETA / P
T = spring_matrix(P)
cov_action = 2 * LAM * tau * np.linalg.inv(T)
levy_response = levy_bisection(0, 0, np.eye(P - 1), tau)[:, 1:P]
k = np.arange(1, P)
u_sigma = np.sqrt(2 * LAM * tau * k / (k + 1))
stage_response = staging_path(0, 0, np.diag(u_sigma))[:, 1:P]
for response in (levy_response, stage_response):
    assert np.allclose(response.T @ response, cov_action, atol=1e-12)
ends = np.zeros(P - 1)
ends[0], ends[-1] = 0.3, 1.7
mean_action = np.linalg.solve(T, ends)
zero = np.zeros((1, P - 1))
assert np.allclose(levy_bisection(0.3, 1.7, zero, tau)[0, 1:P], mean_action)
assert np.allclose(staging_path(0.3, 1.7, zero)[0, 1:P], mean_action)

ry_joule = constants.Rydberg * constants.h * constants.c
bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
mid_sigma = np.sqrt(cov_action[P // 2 - 1, P // 2 - 1])
print(f"beta = {BETA:.1f} Ry^-1, hbar*omega = {OMEGA:.1f} Ry, "
      f"quartic = {QUARTIC:.1f} Ry/bohr^4")
print(f"temperature = {ry_joule / (BETA * constants.k):.0f} K")
print(f"free bridge midpoint sigma = {mid_sigma:.4f} bohr "
      f"= {mid_sigma * bohr_angstrom:.4f} angstrom")
print("P=16 staging sigma of u_1, u_15 = "
      f"{u_sigma[0]:.4f}, {u_sigma[-1]:.4f} bohr")

# --- ordered single-bead heat bath: exact relaxation ---
print("Ordered heat bath, relaxation in sweeps: P, free, harmonic")
free_times = {}
for P in (16, 32, 64, 128):
    eps2 = (BETA * OMEGA / P)**2
    mu_free, mu_harm = bead_sweep_radius(P), bead_sweep_radius(P, eps2)
    assert abs(mu_free - np.cos(np.pi / P)**2) < 1e-7
    assert abs(mu_harm - (2 * np.cos(np.pi / P) / (2 + eps2))**2) < 1e-7
    free_times[P] = 1 / (1 - mu_free)
    print(f"  {P:4d} {free_times[P]:9.2f} {1 / (1 - mu_harm):9.2f}")
assert abs(free_times[128] / free_times[64] - 4) < 0.02

# --- scope: tuned ordered overrelaxation gives order P ---
P = 32
relax = 2 / (1 + np.sin(np.pi / P))
mu_over = bead_sweep_radius(P, relax=relax)
assert abs(mu_over - (relax - 1)) < 1e-4
print(f"Overrelaxed free path, P=32: {1 / (1 - mu_over):.2f} sweeps")

# --- windows of fixed length versus fixed fraction ---
print("Free path, Levy windows of j links: P, j, relaxation in sweeps")
for P, j in ((64, 8), (128, 8), (64, 32), (128, 64)):
    mu = window_sweep_radius(P, j)
    assert abs(mu - np.cos(np.pi * j / (2 * P))**2) < 1e-6
    print(f"  {P:4d} {j:4d} {1 / (1 - mu):9.2f}")
assert window_sweep_radius(64, 64) < 1e-12

# --- harmonic mean weight: determinant versus closed form ---
print("Harmonic well, whole-bridge <w>: P, beta*hbar*omega, <w>, 1/<w>")
for P, bw in ((16, 4.0), (128, 4.0), (128, 8.0), (128, 16.0)):
    T, eps = spring_matrix(P), bw / P
    log_free = np.linalg.slogdet(T)[1]
    log_harm = np.linalg.slogdet(T + eps**2 * np.eye(P - 1))[1]
    w_det = np.exp(0.5 * (log_free - log_harm))
    a = 2 * np.arcsinh(eps / 2)
    assert abs(w_det / np.sqrt(P * np.sinh(a) / np.sinh(P * a)) - 1) < 1e-8
    print(f"  {P:4d} {bw:5.1f} {w_det:10.6f} {1 / w_det:10.3f}")

# --- molecular dynamics: frequency spread, harmonic well ---
print("MD max/min frequency, harmonic: P, equal masses, staging masses")
for P in (16, 128):
    eps2 = (BETA * OMEGA / P)**2
    T, k = spring_matrix(P), np.arange(1, P)
    jac = staging_path(0, 0, np.eye(P - 1))[:, 1:P].T
    masses = np.diag((k + 1) / k)
    assert np.allclose(eigh(jac.T @ T @ jac, masses, eigvals_only=True), 1)
    stiff = T + eps2 * np.eye(P - 1)
    staged2 = eigh(jac.T @ stiff @ jac, masses, eigvals_only=True)
    formula = 1 + eps2 / (2 - 2 * np.cos(np.pi * k / P))
    assert np.allclose(staged2, np.sort(formula), atol=1e-9)
    plain2 = np.linalg.eigvalsh(stiff)
    print(f"  {P:4d} {np.sqrt(plain2[-1] / plain2[0]):8.2f} "
          f"{np.sqrt(staged2[-1] / staged2[0]):8.4f}")

# --- a convex potential narrows the single-bead conditional law ---
grid = np.linspace(-6, 8, 20001)
tau = 0.25
density = np.exp(-(grid - 1)**2 / (2 * LAM * tau) - tau * potential(grid))
density /= density.sum()
center = np.sum(density * grid)
cond_var = np.sum(density * (grid - center)**2)
slope = tau * (OMEGA**2 * grid / 2 + 4 * QUARTIC * grid**3)
covariance = np.sum(density * (grid - center) * slope)
assert abs(cond_var / (LAM * tau) + covariance - 1) < 1e-6
assert cond_var < LAM * tau

# --- grid reference for the anharmonic well ---
h = 0.04
grid = h * np.arange(-200, 201)
n = grid.size
H = LAM * (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / h**2
H += np.diag(potential(grid))
E, psi = np.linalg.eigh(H)
rho00 = np.sum(psi[200]**2 * np.exp(-BETA * E)) / h
w_grid = rho00 * np.sqrt(4 * np.pi * LAM * BETA)
half_amp = psi @ (psi[200] * np.exp(-BETA * E / 2))
mid_rms_grid = np.sqrt(np.sum(grid**2 * half_amp**2) / np.sum(half_amp**2))

# --- anharmonic Monte Carlo from exact equilibrium starts ---
rows = []
for P in (16, 32, 64, 128):
    tau = BETA / P
    trial = levy_bisection(0, 0, rng.standard_normal((60000, P - 1)), tau)
    w = np.exp(-tau * potential(trial).sum(axis=1))
    mean_w = w.mean()
    start = trial[rng.random(w.size) < w][:10000].copy()
    del trial
    walkers = len(start)
    assert walkers > 5000
    sine = np.sin(np.pi * np.arange(P + 1) / P)
    X0 = start @ sine / P
    varX = np.mean(X0**2)

    # whole-bridge Levy moves
    x = start.copy()
    action = tau * potential(x).sum(axis=1)
    accepted, corr = [], []
    for move in range(1, 4):
        new = levy_bisection(0, 0, rng.standard_normal((walkers, P - 1)), tau)
        new_action = tau * potential(new).sum(axis=1)
        ok = rng.random(walkers) < np.exp(-np.maximum(new_action - action, 0))
        x[ok], action[ok] = new[ok], new_action[ok]
        accepted.append(ok.mean())
        corr.append(np.mean(X0 * (x @ sine / P)) / varX)
        # 0.04 is about four standard errors for 10000 walkers
        assert abs(corr[-1]) <= (1 - mean_w)**move + 0.04
    mid_rms = np.sqrt(np.mean(x[:, P // 2]**2))

    # single-bead Metropolis: variational upper bound on the gap per sweep
    cols = np.arange(1, P)
    step = 3 * np.sqrt(LAM * tau)
    shift = step * (2 * rng.random((walkers, P - 1)) - 1)
    acc = bead_acceptance(start, cols, shift, tau)
    s2 = sine[1:P]**2
    rate = np.mean((shift**2 * acc) @ s2) / (2 * P**2 * varX)
    any_rule = 2 * LAM * tau * s2.sum() / (P**2 * varX)
    curvature = OMEGA**2 / 2 + 12 * QUARTIC * start[:, 1:P]**2
    mean_curv = np.mean(curvature @ s2) / s2.sum()
    explicit = 2 * (1 - np.cos(np.pi / P)) + 2 * LAM * tau**2 * mean_curv
    assert rate < any_rule
    assert any_rule < 1.06 * explicit  # sampling error of varX

    # ten actual sweeps, odd beads then even beads
    y = start.copy()
    for sweep in range(10):
        for first in (1, 2):
            cols = np.arange(first, P, 2)
            shift = step * (2 * rng.random((walkers, cols.size)) - 1)
            ok = (rng.random(shift.shape)
                  < bead_acceptance(y, cols, shift, tau))
            y[:, cols] += shift * ok
    loss = np.mean((y @ sine / P - X0)**2) / (2 * varX)
    rows.append((P, mean_w, np.mean(accepted), corr[0], corr[2], mid_rms,
                 1 / rate, 1 / explicit, loss, mean_curv))

table = np.array(rows)
assert abs(table[-1, 1] - w_grid) < 0.008   # sampling plus time-step error
assert abs(table[-1, 5] / mid_rms_grid - 1) < 0.05
assert np.ptp(table[:, 2]) < 0.03           # Levy acceptance independent of P
assert np.ptp(table[:, 3]) < 0.06           # Levy memory independent of P
assert abs(table[3, 6] / table[1, 6] / 16 - 1) < 0.12
assert 3.3 < table[2, 8] / table[3, 8] < 4.6

print("Anharmonic well, Levy: P, <w>, acceptance, C(1), C(3)")
for r in rows:
    print(f"  {r[0]:4d} {r[1]:7.4f} {r[2]:7.3f} {r[3]:7.3f} {r[4]:7.3f}")
print(f"<w> from grid diagonalization = {w_grid:.4f}")
print(f"Levy relaxation bound 1/<w> from grid = {1 / w_grid:.2f} moves")
print(f"midpoint rms: Levy P=128 {table[-1, 5]:.3f}, "
      f"grid {mid_rms_grid:.3f} bohr")
print("Anharmonic well, single-bead: P, lower bounds on relaxation in")
print("sweeps (this Metropolis rule; any reversible random-order rule),")
print("and correlation lost in 10 odd-even sweeps")
for r in rows:
    print(f"  {r[0]:4d} {r[6]:9.1f} {r[7]:9.1f} {r[8]:9.4f}")
print(f"sin^2-weighted mean curvature, P=128 = {table[-1, 9]:.3f} Ry/bohr^2")
print("ALL CHECKS PASSED")
```

It prints:

```
beta = 4.0 Ry^-1, hbar*omega = 1.0 Ry, quartic = 0.1 Ry/bohr^4
temperature = 39472 K
free bridge midpoint sigma = 1.4142 bohr = 0.7484 angstrom
P=16 staging sigma of u_1, u_15 = 0.5000, 0.6847 bohr
Ordered heat bath, relaxation in sweeps: P, free, harmonic
    16     26.27     10.47
    32    104.09     40.16
    64    415.35    158.90
   128   1660.38    633.90
Overrelaxed free path, P=32: 5.60 sweeps
Free path, Levy windows of j links: P, j, relaxation in sweeps
    64    8     26.27
   128    8    104.09
    64   32      2.00
   128   64      2.00
Harmonic well, whole-bridge <w>: P, beta*hbar*omega, <w>, 1/<w>
    16   4.0   0.386331      2.588
   128   4.0   0.382905      2.612
   128   8.0   0.073328     13.637
   128  16.0   0.001909    523.721
MD max/min frequency, harmonic: P, equal masses, staging masses
    16     6.31   1.6080
   128    50.33   1.6188
Anharmonic well, Levy: P, <w>, acceptance, C(1), C(3)
    16  0.2419   0.449   0.446   0.107
    32  0.2365   0.451   0.440   0.106
    64  0.2356   0.449   0.425   0.128
   128  0.2339   0.451   0.436   0.095
<w> from grid diagonalization = 0.2352
Levy relaxation bound 1/<w> from grid = 4.25 moves
midpoint rms: Levy P=128 0.790, grid 0.801 bohr
Anharmonic well, single-bead: P, lower bounds on relaxation in
sweeps (this Metropolis rule; any reversible random-order rule),
and correlation lost in 10 odd-even sweeps
    16      26.8       5.2    0.3721
    32     103.7      20.5    0.1130
    64     410.9      81.8    0.0300
   128    1641.3     327.0    0.0077
sin^2-weighted mean curvature, P=128 = 1.257 Ry/bohr^2
ALL CHECKS PASSED
```
